# Does the universal spin Hall conductivity survive disorder in a Rashba gas?

**Question**

I have a two-dimensional electron gas with linear Rashba coupling,

$$H=\frac{\hbar^2k^2}{2m}+\alpha(\sigma_xk_y-\sigma_yk_x),$$

and an electric field $E$ along $x$. For the transverse current of $z$ spins I find $\sigma_{sH}=e/(8\pi)$, independent of $\alpha$, $m$ and density. I expected weak disorder to give the levels a width $\hbar/\tau$ and so to reduce this number slightly as long as the spin splitting is larger than that width. But I have also been told that the dc spin current is zero for any amount of disorder. How can a large clean value be removed by arbitrarily weak scattering, and which number applies to a real channel?

**Answer**

The dc value is zero under conditions given below. Your $e/(8\pi)$ is a correct result for a different situation: a gas observed before it has had time to scatter. The two fit together once one asks what the spin current does to the spin density.

**Where $e/(8\pi)$ comes from**

The electron charge is $-e$, and the spin current is $j=\frac{\hbar}{4}\{\sigma_z,v_y\}$, with spin counted in units of angular momentum. The Rashba term makes the spin vector $\mathbf s=\langle\boldsymbol\sigma\rangle$ of an electron precess,

$$\dot{\mathbf s}=\Omega_k\,\mathbf n\times\mathbf s,\qquad \Omega_k=\frac{2\alpha k}{\hbar},\qquad \mathbf n=(\sin\varphi,-\cos\varphi,0),$$

where $\varphi$ is the direction of $\mathbf k$. The lower subband has $\mathbf s=-\mathbf n$. The field gives $\dot k_x=-eE/\hbar$, so $\mathbf k$ turns at the rate

$$\dot\varphi=-\frac{\sin\varphi}{k}\dot k_x=\frac{eE\sin\varphi}{\hbar k}.$$

If the field is switched on smoothly, the spin follows with a small tilt, $\mathbf s=-\mathbf n+s_z\hat{\mathbf z}$. To first order in $E$ the left side of the precession equation is $-\dot{\mathbf n}=-\dot\varphi(\cos\varphi,\sin\varphi,0)$. The right side is $\Omega_ks_z\,\mathbf n\times\hat{\mathbf z}=-\Omega_ks_z(\cos\varphi,\sin\varphi,0)$. Hence

$$s_z=\frac{\dot\varphi}{\Omega_k}=\frac{eE\sin\varphi}{2\alpha k^2}.$$

The upper subband tilts the opposite way, so states with both subbands filled cancel. What remains is the ring between the two Fermi circles $k_+<k_-$. Subtracting the conditions $\hbar^2k_\pm^2/2m\pm\alpha k_\pm=\mu$ gives its width, $k_--k_+=2m\alpha/\hbar^2$. With $v_y\to\hbar k_y/m$ (justified in the next section), the current density is

$$J=\int_{\rm ring}\frac{k\,dk\,d\varphi}{4\pi^2}\,\frac{\hbar}{2}s_z\frac{\hbar k\sin\varphi}{m}
=\frac{\hbar^2eE}{4m\alpha}\,\frac{\pi}{4\pi^2}\,\frac{2m\alpha}{\hbar^2}=\frac{eE}{8\pi}.$$

The tilt varies as $1/\alpha$ and the ring width as $\alpha$, which is why the coupling drops out. This requires both subbands to be occupied. At densities so low that only the lower one is filled, the clean value is smaller and depends on density and $\alpha$.

**What a steady state requires**

Now add any spin-independent potential $V(\mathbf r)$, and the field as a potential $eEx$. Both commute with $\sigma_y$, and so does the term $-\alpha\sigma_yk_x$. Only one commutator is left:

$$\dot\sigma_y=\frac{i}{\hbar}\alpha k_y[\sigma_x,\sigma_y]=\frac{i}{\hbar}\alpha k_y(2i\sigma_z)=-\frac{2\alpha}{\hbar}k_y\sigma_z .$$

The velocity is $v_y=\hbar k_y/m+\alpha\sigma_x/\hbar$. Its second part anticommutes with $\sigma_z$ and drops out of the spin current, so $j=\hbar^2k_y\sigma_z/(2m)$. With $s_y=\hbar\sigma_y/2$ from here on,

$$\boxed{\;\frac{ds_y}{dt}=-g\,j,\qquad g=\frac{2m\alpha}{\hbar^2}\;}$$

This is an operator identity, valid for any strength of $V$. Spin-independent electron-electron and electron-phonon interactions commute with $\sigma_y$ too and leave it unchanged. In a uniform steady state the spin density $S_y$ is constant, so the average spin current vanishes.

The clean gas escapes because it has no steady state in a dc field. Its electrons accelerate, and $S_y$ grows at the rate $-g\,eE/(8\pi)$ for as long as linear response holds. The universal spin current is the growth of a spin density that has not saturated.

Locally, the balance also contains the flow of $y$ spins: $\partial_tS_y+\nabla\cdot\mathbf J^{(y)}=-gJ$. Near edges and contacts the divergence need not vanish, and neither need $J$. The spin density relaxes over a length of order $1/g=\hbar^2/(2m\alpha)$ if the mean free path is shorter than this, and of order the mean free path if it is longer.

**How the current dies**

To see how weak disorder can matter so much, follow the current in time. I assume short-range scatterers with scattering time $\tau$, $\alpha k_F\ll E_F$ and $E_F\tau\gg\hbar$, and keep leading order in these. It helps to use the true velocity,

$$v_x=\frac{\hbar k_x}{m}-\frac{\alpha\sigma_y}{\hbar},\qquad v_y=\frac{\hbar k_y}{m}+\frac{\alpha\sigma_x}{\hbar}.$$

Squaring it gives $H=\frac12mv^2-m\alpha^2/\hbar^2+V$. An elastic collision therefore preserves the speed, randomizes the direction of $\mathbf v$, and leaves the spin alone. Define the sums per area

$$A=\sum\sigma_y,\quad B=\sum\tfrac12\{\sigma_z,v_y\},\quad C=\sum\tfrac12\{v_y,P\},\quad D=\sum v_x,$$

with $P=\frac12\{v_x,\sigma_x\}+\frac12\{v_y,\sigma_y\}=\frac{\hbar}{m}(k_x\sigma_x+k_y\sigma_y)$. Then $S_y=\hbar A/2$ and $J=\hbar B/2$.

*Equation for $A$.* This is the identity above, $\dot A=-gB$. Collisions add nothing.

*Equation for $B$.* The spin commutators give $\dot\sigma_z=\frac{2\alpha}{\hbar}(k_x\sigma_x+k_y\sigma_y)=\frac{2m\alpha}{\hbar^2}P=gP$. Since $\frac12\{\sigma_z,v_y\}=\hbar k_y\sigma_z/m$, its rate of change is $g\hbar k_yP/m$. Insert $\hbar k_y/m=v_y-\alpha\sigma_x/\hbar$ and symmetrize, using $\frac12\{\sigma_x,P\}=\hbar k_x/m$:

$$g\frac{\hbar k_y}{m}P=g\,\tfrac12\{v_y,P\}-\frac{g\alpha}{\hbar}\,\frac{\hbar k_x}{m}.$$

To leading order $\hbar k_x/m$ may be replaced by $v_x$. The last term is a transverse force of opposite sign for the two $z$ spins. It reflects $[v_x,v_y]=2i\alpha^2\sigma_z/\hbar^2$, which acts like a spin-dependent magnetic field.

*Equation for $C$.* From $\dot\sigma_x=-\frac{2\alpha}{\hbar}k_x\sigma_z$ and $\dot\sigma_y=-\frac{2\alpha}{\hbar}k_y\sigma_z$ one gets $\dot P=-\frac{2\alpha}{m}k^2\sigma_z$. At the Fermi level this contributes $-gv_F^2B$ to $\dot C$. A collision replaces $v_yv_x$ by $0$ and $v_y^2$ by $v_F^2/2$, so $C$ relaxes towards $v_F^2A/2$ and not towards zero. The field could also drive $C$, through $\partial_{k_x}\frac12\{v_y,P\}=\hbar^2k_y\sigma_x/m^2+\alpha/m$. In equilibrium the ring, where $\sigma_x=-\sin\varphi$, gives $\sum k_y\sigma_x=-gk_F^2/(4\pi)=-nm\alpha/\hbar^2$ with $n=k_F^2/2\pi$, and the two parts cancel.

Collecting everything,

$$\dot A=-gB,\qquad \dot B=gC-\frac{g\alpha}{\hbar}D-\frac B\tau,$$
$$\dot C=-gv_F^2B-\frac1\tau\Big(C-\frac{v_F^2A}{2}\Big),\qquad \dot D=-\frac{neE}{m}-\frac D\tau .$$

Let the field grow as $e^{\lambda t}$, and write $\Lambda=\lambda+1/\tau$ and $\Omega=gv_F=2\alpha k_F/\hbar$. Then

$$A=-\frac{gB}{\lambda},\qquad \Lambda C=-gv_F^2B\Big(1+\frac{1}{2\lambda\tau}\Big),\qquad \Lambda D=-\frac{neE}{m}.$$

Multiplying the $B$ equation by $\Lambda$ and inserting these,

$$\Big[\Lambda^2+\Omega^2+\frac{\Omega^2}{2\lambda\tau}\Big]B=\frac{g\alpha neE}{\hbar m}.$$

With $J=\hbar B/2$ and $g\alpha n/m=\alpha^2k_F^2/(\pi\hbar^2)=\Omega^2/(4\pi)$, the response is

$$\sigma_{sH}(\lambda)=\frac{e}{8\pi}\;\frac{2\Omega^2\lambda}{2\lambda\left[(\lambda+1/\tau)^2+\Omega^2\right]+\Omega^2/\tau}.$$

The answer depends on the order of two limits. If $\tau\to\infty$ first, this is $\frac{e}{8\pi}\Omega^2/(\lambda^2+\Omega^2)$, which tends to $e/(8\pi)$ for slow fields. If $\lambda\to0$ first, it is $\frac{e}{8\pi}\,2\lambda\tau\to0$, however long $\tau$ is. Weak scattering does not reduce the dc value a little; it sets the time after which the value is gone.

The spin density left behind is finite. From $S_y=-gJ/\lambda$ as $\lambda\to0$,

$$S_y=-g\,\frac{e}{8\pi}\,2\tau E=-\frac{m\alpha e\tau E}{2\pi\hbar^2}.$$

This is the current-induced spin polarization, or Edelstein effect. The spin current flows until this density has been built up.

The slowest decay follows from a zero of the denominator. For $\Omega\tau\gg1$ it reduces to $2\lambda\Omega^2+\Omega^2/\tau=0$, a decay rate $1/(2\tau)$. For $\Omega\tau\ll1$ it reduces to $2\lambda/\tau^2+\Omega^2/\tau=0$, a rate $\Omega^2\tau/2$, as expected when frequent collisions interrupt the precession.

As a check without the kinetic approximations, I diagonalized a disordered gas in a periodic box and averaged its Kubo response over 16 samples ($\hbar=m=e=1$, $\alpha=1$, $\mu=24.5$, $\tau=1/3$). In units of $e/(8\pi)$:

| $\lambda$ | clean | disordered | formula |
|---|---|---|---|
| 0.5 | 0.999 | 0.282 ± 0.024 | 0.246 |
| 1.5 | 0.989 | 0.511 ± 0.012 | 0.476 |
| 4.5 | 0.907 | 0.660 ± 0.004 | 0.619 |

The collapse towards small $\lambda$ is there. The box values lie about 0.04 above the formula, which at the two larger rates is well outside the statistical error. The plane-wave cutoff of the box, at $k\approx10$, is large enough to explain this, because the outer Fermi circle lies at 8.1. For an infinite system with the same parameters, summing the ladder of vertex corrections (next section) gives 0.318, 0.537 and 0.668 with this cutoff, but about 0.25, 0.48 and 0.62 to 0.63 with the cutoff moved to 40, close to the formula. The differences that remain between the box and the ladder with the same cutoff, up to about 0.04, may come from statistics, the finite size and scattering processes outside the ladder; I have not separated these.

**What goes wrong with a level width alone**

Your expectation amounts to letting every quantity decay at the rate $1/\tau$ with nothing scattered back in. The term $v_F^2A/(2\tau)$ is then missing, so $\Lambda C=-gv_F^2B$, and

$$\sigma_{sH}^{\rm width}(0)=\frac{e}{8\pi}\,\frac{\Omega^2\tau^2}{1+\Omega^2\tau^2}.$$

That looks like a sensible small correction for $\Omega\tau\gg1$. But it lets $A$ decay in collisions as well, as if scalar impurities destroyed spin, which contradicts $[V,\sigma_y]=0$.

In diagrams this is the bare bubble. The scattered-in electrons are the ladder of vertex corrections, which replaces $v_x$ by a dressed vertex. In the regime used here, the ladder adds $+\alpha\sigma_y/\hbar$ and cancels the spin part of $v_x$, leaving $\hbar k_x/m$. That vertex carries no spin current: at each $\mathbf k$ both Green functions have the form $a+b\,\mathbf n\cdot\boldsymbol\sigma$ with the same $\mathbf n$, so they commute, their product contains no $\sigma_z$, and the trace with $\sigma_z$ is zero. Integrating the ladder numerically for the GaAs parameters below gives 0.771 for the bare bubble, in units of $e/(8\pi)$, the same as the width formula. The added vertex is 0.9996 of $\alpha\sigma_y/\hbar$, and the corrected result is 0.0003.

**Numbers for a GaAs channel**

Take rough values, with $\alpha$ on the large side for GaAs: $m=0.067\,m_e$, $n=4\times10^{11}$ cm⁻², mobility $10^5$ cm²/Vs, $\alpha=1$ meV nm, a field of 1 V/cm and 4.2 K. Then

- $k_F=\sqrt{2\pi n}=0.1585$ nm⁻¹ and $E_F=14.3$ meV;
- the splitting is $2\alpha k_F=0.317$ meV, so $\Omega=0.482$ ps⁻¹;
- $\tau=m\mu_e/e=3.81$ ps, with $\mu_e$ the mobility, so $\Omega\tau=1.84$.

The universal value is $e/(8\pi)=6.4\times10^{-21}$ C, or 19.4 µS after multiplication by $2e/\hbar$. At 1 V/cm it means 12.1 spins of $\hbar/2$ per µm per ns.

When the field is switched on suddenly, the current rises to 0.80 of that value at 5.5 ps. It has fallen to 0.12 at 19 ps and 0.011 at 38 ps. The total transferred is the universal flux times $2\tau$: $12.09\times0.00762=0.092$ spins per µm. Dividing by $1/g=0.569$ µm gives 0.162 per µm², the size of the final $\sum\sigma_y=-0.162$ per µm². Relative to the electron density this is a polarization of $4\times10^{-5}$.

With density, $\alpha$ and field held fixed, a mobility of $10^4$ cm²/Vs gives a peak of only 0.03. At $10^6$ cm²/Vs the peak is 1.8, because a sudden switch-on makes the nearly clean gas oscillate as $1-\cos\Omega t$ about the universal value. The current still dies, with a decay time of 76 ps, which is $2\tau$.

The universal value can therefore appear in an ac response. Setting $\lambda=-i\omega$ for $\Omega\tau\gg1$ and $\omega\ll\Omega$ gives

$$\mathrm{Re}\,\sigma_{sH}\approx\frac{e}{8\pi}\,\frac{\omega^2}{\omega^2+1/(4\tau^2)}.$$

At $10^6$ cm²/Vs the full formula gives 0.002 of $e/(8\pi)$ at 0.1 GHz, 0.19 at 1 GHz and 0.98 at 10 GHz. At 30 GHz it gives 1.18, since the frequency is approaching the resonance at $\Omega/2\pi\approx77$ GHz.

These transient and ac figures use the mobility time as the single $\tau$ of short-range scatterers. In clean GaAs wells much of the scattering is through small angles, and different angular parts of the distribution then relax at different rates. The heights and times can change substantially; the dc zero does not.

**What a real channel changes**

GaAs also has Dresselhaus coupling. A linear term $\beta(\sigma_xk_x-\sigma_yk_y)$ changes the torque equations to

$$\dot s_y=-\frac{2m}{\hbar^2}(\alpha j_y+\beta j_x),\qquad \dot s_x=-\frac{2m}{\hbar^2}(\alpha j_x+\beta j_y),$$

where $j_x,j_y$ are the two flow directions of $z$ spin. In a steady state both vanish unless $\alpha^2=\beta^2$. At that point the two equations coincide up to a sign. However, the coupling then involves one spin axis only, and a position-dependent spin rotation about it removes the coupling altogether. The rotated Hamiltonian is spin-independent, so an unpolarized gas again carries no $z$-spin current.

This matters for the example. A rough Dresselhaus constant of 10 eV Å³ and a 10 nm well give $\beta\approx1.0$ meV nm, practically equal to $\alpha$. The commutator becomes $[v_x,v_y]=2i(\alpha^2-\beta^2)\sigma_z/\hbar^2$, so the transverse force nearly disappears. The transients above are therefore for a channel with $\beta\ll\alpha$; in this particular well, at $10^5$ cm²/Vs, the response at rates near $1/\tau$ would be strongly suppressed, because the smallest spin splitting, $2|\alpha-\beta|k_F$, is then far below $\hbar/\tau$. A weak, slow part remains, and in cleaner samples the suppression is less complete. The dc zero is unaffected by the linear term.

What does break the dc argument is anything that makes the torques differ from these combinations of $j_x$ and $j_y$. Three such effects, with rough scales for this example, are:

- cubic Dresselhaus coupling, about 6% of $\alpha$;
- band nonparabolicity, of order $E_F/E_{\rm gap}\approx1\%$;
- spin-orbit coupling of the impurities, whose side-jump part has a scale of about 0.5% of $e/(8\pi)$; skew scattering is not included in this figure, depends on the impurities, grows with mobility and can be larger.

These are sizes of the neglected terms, not computed spin currents, and the dc spin current they leave can be much smaller. In an isotropic nonparabolic band, the torque and the spin current differ by a factor that depends only on $k$ and hardly varies across the thin ring between the Fermi circles. The part of this variation that is first order in $\alpha$ drops out, because the spin current is even in $\alpha$: a spin rotation by $\pi$ about $z$ reverses $\alpha$ and leaves $j$ unchanged. The 1% is therefore reduced further, by a factor of order $(\alpha k_F/E_F)^2\approx10^{-4}$, to about $10^{-6}$ of $e/(8\pi)$. The cubic Dresselhaus term changes sign under a quarter turn, while the Rashba term and the transverse spin response do not, so for $\beta=0$ it enters the transverse current only through its square, leaving a few tenths of a percent of $e/(8\pi)$. For $\beta$ close to $\alpha$, as in the well above, solving the two torque equations divides the extra torque by $\alpha^2-\beta^2$. The cubic term must then be compared with $|\alpha-\beta|$, which it can exceed, and this estimate does not apply. Magnetic impurities in general add torques of their own, and so does a Zeeman field with a component perpendicular to $y$. The proof of the dc zero then no longer applies, but whether a sizeable spin current remains has to be calculated for each case. A Zeeman field exactly along $y$ commutes with $\sigma_y$, so with Rashba coupling alone it leaves the dc zero intact. In systems where the spin-orbit coupling is mainly cubic in $k$, the cancellation is not enforced at all.

Temperature does not enter the identity, but it does enter the transient formulas, which assume a degenerate gas. At 4.2 K $k_BT/E_F=0.025$; at 300 K it is 1.8 for this density, and they no longer apply. The field is also not negligibly small: at $10^5$ cm²/Vs the energy gained over a mean free path is 0.29 $k_BT$ at 4.2 K, so some electron heating should be expected. At $10^6$ cm²/Vs it is ten times larger, and a weaker field would be needed to keep the electrons near 4.2 K. The remaining values are in the numerical output below.

## Calculated quantities

```
Torque misfit, scalar disorder: 0.0e+00
Torque misfit, magnetic disorder: 0.99
Torque misfit, nonparabolic band: 0.19
Torque misfit, cubic coupling: 0.36
Clean Kubo/(e/8pi), alpha=0.3 and 1: 1.0000 1.0000
Box model: alpha=1.0 mu=24.5 tau=0.333 Omega=14.14, 16 samples
rate 0.5: clean 0.999, disordered 0.282 +- 0.024, formula 0.246
rate 1.5: clean 0.989, disordered 0.511 +- 0.012, formula 0.476
rate 4.5: clean 0.907, disordered 0.660 +- 0.004, formula 0.619
GaAs inputs: mass 0.067 m_e, density 4.0e+11 cm^-2
alpha 1.00 meV nm, mobility 1.0e+05 cm^2/Vs
field 1.0 V/cm, temperature 4.2 K
k_F: 0.1585 nm^-1
v_F: 2.739e+05 m/s
E_F: 14.29 meV
Spin splitting 2 alpha k_F: 0.317 meV
Omega: 0.482 ps^-1
tau: 3.809 ps
Omega tau: 1.835
e/(8 pi): 6.375e-21 C
same times 2e/hbar: 19.37 microsiemens
Universal flux of spins hbar/2: 12.09 per um per ns
Lifetime-only formula/(e/8pi): 0.771
Bare bubble/(e/8pi): 0.771
Vertex sigma_y part over alpha: 0.9996
Ladder-corrected/(e/8pi): 0.0003
Ladder spin density over formula: 0.9976
Transient peak/(e/8pi): 0.799 at 5.49 ps
t = 3.81 ps (1 tau): current/(e E/8pi) = 0.67473
t = 7.62 ps (2 tau): current/(e E/8pi) = 0.65219
t = 19.05 ps (5 tau): current/(e E/8pi) = 0.12196
t = 38.09 ps (10 tau): current/(e E/8pi) = 0.01066
t = 76.19 ps (20 tau): current/(e E/8pi) = 0.00011
Final sum of sigma_y: -0.1620 per um^2
Final spin polarization: -4.05e-05
Peak/(e/8pi), mobility 1e4 and 1e6 cm^2/Vs: 0.031 1.800
Slow decay time, 1e4 and 1e6 cm^2/Vs: 22.63 76.24 ps
Mobility 1e6, 0.1 GHz: Re sigma/(e/8pi) = 0.0023
Mobility 1e6, 1.0 GHz: Re sigma/(e/8pi) = 0.1870
Mobility 1e6, 10.0 GHz: Re sigma/(e/8pi) = 0.9762
Mobility 1e6, 30.0 GHz: Re sigma/(e/8pi) = 1.1755
Edge length hbar^2/(2 m alpha): 569 nm
Rough inputs: Dresselhaus 10 eV A^3, well 10 nm
Linear Dresselhaus: 0.99 meV nm
Cubic Dresselhaus over alpha: 0.063
Nonparabolicity E_F/gap (gap 1.5 eV): 0.0095
Impurity spin-orbit scale 8 pi n lambda (0.05 nm^2): 0.0050
kT/E_F at 4.2 K and 300 K: 0.025 1.81
Field heating scale e E l/kT: 0.29
Interference scale 1/(k_F l): 0.0060
```
